# Transient surface heating of SiC under a constant heat flux

## Question

I am trying to estimate self-heating in a silicon carbide power device during a short pulse. The exercise says that a flux of 1 GW/m² enters the flat surface of a semi-infinite SiC crystal for one microsecond. The conductivity is 400 W/(m K) and the volumetric heat capacity is 2.2 MJ/(m³ K). How much does the surface warm up?

The steady formula, flux times thickness over conductivity, is no use because there is no thickness. So I took the heated depth to be $\sqrt{\alpha t}$, with $\alpha$ the thermal diffusivity, and shared the energy over it. That gives about 34 K, but I could equally have chosen $2\sqrt{\alpha t}$ and found half as much. What fixes the numerical factor? And would a real device warm up by this amount?

## Answer

Your scaling is right. The factor comes from the shape of the temperature profile, so the heat equation has to be solved. For this boundary condition that takes a few lines. I solve for the heat flux first and the temperature second, because the flux has a fixed value at the surface.

### Setting up

Let $z$ be the depth below the surface and $\theta(z,t)$ the temperature rise above the uniform starting temperature. Let $J(z,t)$ be the heat flux, positive into the crystal. The conductivity $k$ and the heat capacity per volume $C$ are constant, the flux $q$ is uniform over the surface and switched on at $t=0$, and no heat is lost elsewhere.

A slice of unit area between $z$ and $z+dz$ gains heat at the rate $J(z)-J(z+dz)$. Dividing by $dz$ gives

$$C\frac{\partial\theta}{\partial t}=-\frac{\partial J}{\partial z},\qquad J=-k\frac{\partial\theta}{\partial z},$$

where the second relation is Fourier's law. Differentiate Fourier's law with respect to time and insert the energy balance:

$$\frac{\partial J}{\partial t}=-k\frac{\partial}{\partial z}\frac{\partial\theta}{\partial t}=\frac{k}{C}\frac{\partial^2J}{\partial z^2}=\alpha\frac{\partial^2J}{\partial z^2},\qquad \alpha=\frac kC .$$

The flux therefore obeys a diffusion equation too, with simple conditions: $J=q$ at the surface, $J=0$ initially inside the crystal, and $J\to0$ at great depth.

### Solving for the flux

The ratio $J/q$ is dimensionless and can depend on $z$, $t$ and $\alpha$. These form one independent dimensionless combination, which I write as

$$\xi=\frac{z}{2L},\qquad L=\sqrt{\alpha t}.$$

Set $J=q f(\xi)$. Since $\partial\xi/\partial t=-\xi/(2t)$ and $\partial\xi/\partial z=1/(2L)$, the diffusion equation becomes

$$-\frac{\xi}{2t}f'=\frac{\alpha}{4\alpha t}f''\quad\Longrightarrow\quad f''+2\xi f'=0 .$$

This is a first-order equation for $f'$, with solution $f'=Ae^{-\xi^2}$. Integrating from the surface, where $f=1$,

$$f(\xi)=1+A\int_0^\xi e^{-u^2}du .$$

At great depth $f=0$. The full integral is $\sqrt\pi/2$, so $A=-2/\sqrt\pi$ and

$$J(z,t)=q\,\operatorname{erfc}\xi,\qquad \operatorname{erfc}\xi=\frac{2}{\sqrt\pi}\int_\xi^\infty e^{-u^2}du .$$

For any fixed $z>0$, $\xi\to\infty$ as $t\to0$, so the initial condition holds as well.

### From flux to temperature

The temperature rise vanishes at great depth. Integrating Fourier's law from $z$ to infinity therefore gives

$$k\,\theta(z,t)=\int_z^\infty J\,dz'=2Lq\int_\xi^\infty\operatorname{erfc}u\,du .$$

Integrate by parts, using $d(\operatorname{erfc}u)/du=-2e^{-u^2}/\sqrt\pi$:

$$\int_\xi^\infty\operatorname{erfc}u\,du=\Big[u\operatorname{erfc}u\Big]_\xi^\infty+\frac{2}{\sqrt\pi}\int_\xi^\infty u\,e^{-u^2}du=\frac{e^{-\xi^2}}{\sqrt\pi}-\xi\operatorname{erfc}\xi .$$

The upper boundary term vanishes because $\operatorname{erfc}u$ falls faster than $1/u$. With $2L\xi=z$,

$$\theta(z,t)=\frac qk\left[\frac{2L}{\sqrt\pi}e^{-\xi^2}-z\operatorname{erfc}\xi\right].$$

At $z=0$ the second term disappears. Since $L/k=\sqrt{t/(kC)}$,

$$\boxed{\theta_0(t)=2q\sqrt{\frac{t}{\pi kC}}}$$

### The numbers

The combination $\eta=\sqrt{kC}$ is called the thermal effusivity. Here

$$\eta=\sqrt{400\times2.2\times10^6}=29\,665\ \mathrm{J/(m^2\,K\,s^{1/2})},$$

and therefore

$$\theta_0=\frac{2\times10^9}{29\,665}\sqrt{\frac{10^{-6}}{\pi}}=38.0\ \mathrm K .$$

This is a rise: a crystal starting at 300 K reaches 338 K at its surface. As a test, I also solved the slice energy balances numerically on a 150 μm slab with an insulated back and nodes 0.25 μm apart. The surface rise was 38.037 K, against 38.038 K from the formula.

### What your estimate missed

The diffusivity is 1.818 cm²/s, so $L=13.48$ μm after one microsecond. The energy supplied is $qt=1000$ J/m². Your estimate was

$$\frac{qt}{CL}=\frac{1000}{2.2\times10^6\times13.48\times10^{-6}}=33.7\ \mathrm K .$$

To find the depth that would have given the correct surface value, define $d_{\rm eq}$ by $qt=C\theta_0d_{\rm eq}$. Then

$$d_{\rm eq}=\frac{qt}{C}\,\frac{k\sqrt\pi}{2qL}=\frac{\sqrt\pi}{2}\frac{\alpha t}{L}=\frac{\sqrt\pi}{2}L=11.95\ \mathrm{\mu m}.$$

This is an equivalent thickness, not a boundary between hot and cold material. The rise is 26.8 K at 5 μm, 18.2 K at 10 μm, 7.2 K at 20 μm and 0.6 K at 40 μm.

Near the surface the profile starts with slope $-q/k$, or $-2.5$ K/μm. Continuing that line to 5 μm would give 25.5 K. The actual value is higher because the flux, and with it the slope, weakens with depth.

### Short times and long times

The rise grows as $\sqrt t$ because the energy grows as $t$ while the heated depth grows as $\sqrt t$. At 0.25 μs, a quarter of the time, the rise is 19.0 K, half the final value.

A real die has a finite thickness $d$, so this law must eventually end. For $d=150$ μm the diffusion time is $d^2/\alpha\approx124$ μs. At 1 μs the fraction of the surface flux that reaches this depth in the half-space solution is about $4\times10^{-15}$, so the back of the die has no practical influence.

At times much longer than $d^2/\alpha$, the outcome depends on the back surface. If it is insulated, every slice warms at the same rate $q/(Cd)$. The energy balance then gives $J=q(1-z/d)$, and integrating Fourier's law from the surface gives

$$\theta(z)=\theta_0-\frac qk\left(z-\frac{z^2}{2d}\right).$$

The average of the bracket over the thickness is $d/2-d/6=d/3$. The average rise must equal $qt/(Cd)$, so

$$\theta_0\simeq\frac{qt}{Cd}+\frac{qd}{3k}.$$

The square-root law has become linear. If the back is instead held at the starting temperature, the flux becomes uniform and $\theta_0\to qd/k=375$ K. That is the steady formula you set aside. A rise that large would also invalidate the assumption of constant $k$.

### Would a real device warm by 38 K?

The stated flux equals 100 kW/cm². It would arise in a vertical 4H-SiC MOSFET of the 1.2 kV class with roughly 800 V across the device and 125 A/cm² through it at the same time. In a short circuit the current density can be many times higher; the rise is then far larger, and the estimates below do not cover that case. Away from the edges of the heated area, two assumptions matter most among those sized below: that the heat appears at the surface, and that nothing lies on top of the crystal. The layer thicknesses and material values that follow are rough typical ones.

**Heat generated at depth.** Much of the voltage drops across the lightly doped drift layer, taken here as $d_r=10$ μm thick. Assume that all of it does, that the layer is uniformly doped and just depleted, and that mobile charge barely affects the field. The field then falls linearly to zero across the layer. Its peak is $2V/d_r=1.6$ MV/cm, below a rough critical field of 2.5 MV/cm. With uniform current density, the heating per volume is $q\,w(z)$, where

$$w(z)=\frac{2}{d_r}\left(1-\frac{z}{d_r}\right),\qquad \int_0^{d_r}w\,dz=1 .$$

To use the solution already found, consider a sheet at depth $z'$ that releases energy $Q$ per area at one instant. An image sheet at $-z'$ keeps the surface insulated, so after a time $s$

$$\theta=\frac{Q}{C\sqrt{4\pi\alpha s}}\left[e^{-(z-z')^2/4\alpha s}+e^{-(z+z')^2/4\alpha s}\right].$$

This is unchanged when $z$ and $z'$ are exchanged. Heating at depth $z'$ therefore warms the surface by as much as the same heating at the surface warms depth $z'$. The new surface rise is the weighted average

$$\theta_0=\int_0^{d_r}w(z)\,\theta(z,t)\,dz,$$

with the earlier surface-flux profile inside the integral. Simpson's rule with the values at 0, 5 and 10 μm gives

$$\theta_0\approx\frac{2(38.04)+4(26.84)+0}{6}=30.6\ \mathrm K,$$

in agreement with the full integral, 30.57 K.

**Heat stored in the top metal.** Return to surface heating, but add 4 μm of aluminium with a heat capacity of 2.4 MJ/(m³ K). Its capacity per area is $c=9.6$ J/(m² K). If the film has the temperature of the crystal surface, then

$$q=c\frac{d\theta_0}{dt}+J(0,t).$$

Take Laplace transforms, marked by tildes, with transform variable $s$. In the crystal $s\tilde\theta=\alpha\,\partial^2\tilde\theta/\partial z^2$, whose decaying solution is $\tilde\theta_0e^{-z\sqrt{s/\alpha}}$. Its surface flux is $k\sqrt{s/\alpha}\,\tilde\theta_0=\eta\sqrt s\,\tilde\theta_0$. With $b=c/\eta$,

$$\tilde\theta_0=\frac{q}{\eta}\,\frac{1}{s^{3/2}(1+b\sqrt s)}=\frac q\eta\left[\frac1{s^{3/2}}-\frac bs+\frac{b^2}{\sqrt s(1+b\sqrt s)}\right].$$

Multiplying the bracket by $s^{3/2}(1+b\sqrt s)$ confirms the split. The first two terms are the transforms of $2\sqrt{t/\pi}$ and $b$.

For the third, let $g=e^{a^2t}\operatorname{erfc}(a\sqrt t)$ with $a=1/b$. Differentiation gives $g'=a^2g-a/\sqrt{\pi t}$, with $g(0)=1$. The transform of $1/\sqrt{\pi t}$ is $1/\sqrt s$, so

$$s\tilde g-1=a^2\tilde g-\frac{a}{\sqrt s}\quad\Longrightarrow\quad\tilde g=\frac{1}{\sqrt s(\sqrt s+a)} .$$

The third term is therefore $b\tilde g$, and

$$\theta_0=\frac q\eta\left\{2\sqrt{\frac t\pi}-b\left[1-e^{t/b^2}\operatorname{erfc}\frac{\sqrt t}{b}\right]\right\}.$$

For $c\to0$ this returns the bare-surface result. Here $b=3.24\times10^{-4}$ s$^{1/2}$ and the rise is 29.0 K. The film then holds $9.6\times29.03\approx279$ J/m², or 28% of the supplied energy. Treating it as isothermal is reasonable but not perfect: its diffusion time is 0.16 μs, against a pulse of 1 μs. Resolving the temperature inside the film, with an aluminium conductivity of 237 W/(m K), raises the crystal surface only to 29.1 K, with the top of the metal at 27.6 K.

**Other corrections.** Each of these is applied separately to the ideal surface-heated model:

- If $k\propto T^{-1.3}$ with $C$ fixed, a numerical solution gives 40.0 K. Letting $C\propto T^{0.7}$ as well reduces this to 39.3 K, because the growing heat capacity partly offsets the falling conductivity. Both exponents are rough; a Debye model matched to the stated $C$ at 300 K has a local exponent near 0.95 and gives 39.0 K.
- The value 400 W/(m K) is on the high side for heat flowing along the crystal's $c$ axis. With 330 W/(m K), the rise is $38.04\sqrt{400/330}=41.9$ K.
- Near a straight edge of the heated area, heat also escapes sideways. At 20 μm inside the edge the rise is 36.45 K. At the edge itself it is half the ideal value, since two adjoining heated half-planes contribute equally and together make the full plane.
- Fourier's law needs phonon paths that are short compared with the thermal profile. The kinetic estimate $k=Cv\Lambda/3$, with a rough sound speed $v=8$ km/s, gives a single mean free path $\Lambda=68$ nm. The associated temperature scale $q\Lambda/k$ is 0.17 K. For phonons with a rough path of 1 μm it is 2.5 K. These are orders of magnitude, not calculated shifts.

**Taken together.** A numerical solution that includes drift-layer heating, the metal film and both temperature-dependent properties gives a surface rise of 23.0 K. Lowering the reference conductivity to 330 W/(m K) gives about 24 K. For this rough device, the ideal answer is thus about 1.6 times the more detailed estimate. That estimate still leaves out the transistor cell structure, thermal resistance between layers, and any extra heating in the channel or substrate.

So the answer to the exercise as posed is **38 K**. For the device described here, with the metal in direct contact with the crystal, I would expect a surface rise nearer 25 K. Where oxide separates the metal from the crystal, most of the metal's benefit is lost within a microsecond: with 330 W/(m K), 0.5 μm of SiO₂ (about 1.4 W/(m K)) gives about 30 K, and no metal at all gives 33 K. An estimate for another device needs its own flux, source depth and metal thickness. The numerical output below lists the values used.

## Computed results

```
Flux: 1.00 GW/m^2
Flux, converted: 100 kW/cm^2
Conductivity: 400 W/(m K)
Heat capacity: 2.20 MJ/(m^3 K)
Pulse time: 1.00 us
Starting temperature: 300 K
Diffusivity: 1.818 cm^2/s
Diffusion length L: 13.48 um
Effusivity sqrt(kC): 29665 J/(m^2 K s^0.5)
Integral of erfc: 0.564190 (no unit)
Surface rise, formula: 38.038 K
Surface rise, finite volumes: 38.037 K
Surface rise at 0.25 us, formula: 19.02 K
Surface temperature: 338.0 K
Energy supplied: 1000.0 J/m^2
Energy stored, quadrature: 1000.0 J/m^2
Equivalent heated thickness: 11.95 um
Rise at depth 5 um: 26.84 K
Rise at depth 10 um: 18.15 K
Rise at depth 20 um: 7.23 K
Rise at depth 40 um: 0.62 K
Voltage: 800 V
Current density: 125 A/cm^2
Drift-layer thickness: 10 um
Peak field: 1.60 MV/cm
Rough critical field: 2.50 MV/cm
Rise with drift-layer heating: 30.57 K
Aluminium thickness: 4 um
Aluminium heat capacity: 2.40 MJ/(m^3 K)
Aluminium conductivity: 237 W/(m K)
Aluminium diffusion time: 0.16 us
Rise with metal storage: 29.03 K
Power of T in k: -1.3 (no unit)
Power of T in C: 0.7 (no unit)
Rise with k(T) only: 39.98 K
Rise with k(T) and C(T): 39.27 K
Rough c-axis conductivity: 330 W/(m K)
Rise with c-axis conductivity: 41.88 K
Distance from edge: 20 um
Rise at that distance: 36.45 K
Die thickness: 150 um
Flux fraction at die back: 3.7e-15 (no unit)
Rough sound speed: 8.0 km/s
Grey phonon mean free path: 68 nm
Grey-path temperature scale: 0.17 K
Rough long phonon path: 1.0 um
Long-path temperature scale: 2.50 K
Combined rise, k = 400 W/(m K): 22.99 K
Combined rise, c-axis k: 24.05 K
```
